# The hyperdynamics boost factor as a biased-ensemble average: a program that tests the result

```python
"""
Result under test: for a bias dV >= 0 that vanishes on all dividing surfaces,
    (biased TST rate) / (unbiased TST rate) = < exp(beta*dV) >_biased = boost,
the same for every exit, so that the clock  sum dt*exp(beta*dV)  keeps true time.

Model: one adatom in the periodic potential
    V = Ex/2 (1 - cos(2 pi x/a)) + Ey/2 (1 - cos(2 pi y/b)),
state = one cell, dividing surfaces = cell edges.
Bias: dV = u^2/(alpha+u), u = max(cap - V, 0).
Internal units: eV, nm, ps.  beta = 1/(kB T), gamma = Langevin friction.
Unbiased rates come from Bessel functions, biased ones from quadrature, and
both are confronted with crossings counted in biased Langevin trajectories.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive

KB = const.k / const.e
MASS_U = 102.9                                   # atomic mass of Rh
MASS = MASS_U * const.atomic_mass * 1e6 / const.e  # eV ps^2 / nm^2
BARRIER = np.array([[0.60], [0.65]])             # eV
PERIOD = np.array([[0.27], [0.38]])              # nm
WAVE = 2 * np.pi / PERIOD
CAP, ALPHA, TEMP, GAMMA = 0.55, 0.15, 400.0, 2.0
BETA = 1 / (KB * TEMP)


def potential(x, y):
    return (BARRIER[0, 0] / 2 * (1 - np.cos(WAVE[0, 0] * x))
            + BARRIER[1, 0] / 2 * (1 - np.cos(WAVE[1, 0] * y)))


def bias_of(v, cap):
    u = np.maximum(cap - v, 0.0)
    return u * u / (ALPHA + u)


def grid_axes(n):
    s = np.arange(n) / n - 0.5
    return s * PERIOD[0, 0], s * PERIOD[1, 0]


def quadrature(cap, temp=TEMP, n=400):
    """Exit rates (x pair, y pair) on V+dV, biased mean of exp(beta dV),
    and the product of unbiased means of exp(+beta dV) and exp(-beta dV)."""
    beta = 1 / (KB * temp)
    gx, gy = grid_axes(n)
    v = potential(gx[:, None], gy[None, :])
    dv = bias_of(v, cap)
    p_biased = np.exp(-beta * (v + dv))
    p_plain = np.exp(-beta * v)
    area = PERIOD[0, 0] * PERIOD[1, 0]
    z_biased = p_biased.mean() * area
    speed = np.sqrt(1 / (2 * np.pi * beta * MASS))
    edge_x = p_biased[0, :].mean() * PERIOD[1, 0]
    edge_y = p_biased[:, 0].mean() * PERIOD[0, 0]
    rates = 2 * speed * np.array([edge_x, edge_y]) / z_biased
    boost = (p_biased * np.exp(beta * dv)).sum() / p_biased.sum()
    noise = ((p_plain * np.exp(beta * dv)).sum()
             * (p_plain * np.exp(-beta * dv)).sum() / p_plain.sum() ** 2)
    return rates, boost, noise


def bessel_rates(temp=TEMP):
    beta = 1 / (KB * temp)
    speed = np.sqrt(1 / (2 * np.pi * beta * MASS))
    e, a = BARRIER[:, 0], PERIOD[:, 0]
    return 2 * speed * np.exp(-beta * e) / (a * ive(0, beta * e / 2))


def biased_force(q):
    angle = WAVE * q
    v = (BARRIER / 2 * (1 - np.cos(angle))).sum(axis=0)
    u = np.maximum(CAP - v, 0.0)
    scale = (ALPHA / (ALPHA + u)) ** 2
    return -(BARRIER / 2 * WAVE) * np.sin(angle) * scale, u * u / (ALPHA + u)


# ---------- the bias meets its conditions ----------
gx, gy = grid_axes(400)
v_grid = potential(gx[:, None], gy[None, :])
dv_grid = bias_of(v_grid, CAP)
edge_bias = max(dv_grid[0, :].max(), dv_grid[:, 0].max())
assert edge_bias == 0.0 and dv_grid.min() >= 0.0
total = v_grid + dv_grid
is_min = np.ones(total.shape, dtype=bool)
for axis in (0, 1):
    for shift in (-1, 1):
        is_min &= total < np.roll(total, shift, axis=axis)
n_minima = int(is_min.sum())
assert n_minima == 1
max_bias = dv_grid.max()
residual_barrier = BARRIER[0, 0] - total.min()

rng = np.random.default_rng(7)
probe = (rng.random((2, 50)) - 0.5) * PERIOD
force_probe = biased_force(probe)[0]
step = 1e-6
for axis in (0, 1):
    move = np.zeros((2, 1))
    move[axis] = step
    up, down = probe + move, probe - move
    e_up = potential(*up) + bias_of(potential(*up), CAP)
    e_down = potential(*down) + bias_of(potential(*down), CAP)
    slope = (e_up - e_down) / (2 * step)
    assert np.allclose(force_probe[axis], -slope, atol=1e-4)

# ---------- rates and boost by quadrature ----------
k_true = bessel_rates()
k_plain = quadrature(0.0)[0]
assert np.allclose(k_plain, k_true, rtol=1e-8)
k_biased, boost, noise = quadrature(CAP)
boost_fine = quadrature(CAP, n=800)[1]
grid_shift = abs(boost_fine / boost - 1)
assert grid_shift < 1e-3
assert np.allclose(k_biased / k_true, boost, rtol=1e-6)
assert 1 < boost < np.exp(BETA * max_bias)

# ---------- biased Langevin trajectories ----------
N_WALK, N_STEP, DT = 1500, 30000, 0.01
weights = np.exp(-BETA * total).ravel()
pick = rng.choice(weights.size, size=N_WALK, p=weights / weights.sum())
q = np.array([gx[pick // 400], gy[pick % 400]])
q += (rng.random((2, N_WALK)) - 0.5) * PERIOD / 400
vel = rng.standard_normal((2, N_WALK)) / np.sqrt(BETA * MASS)
damp = np.exp(-GAMMA * DT)
kick = np.sqrt((1 - damp ** 2) / (BETA * MASS))
cell = np.rint(q / PERIOD)
home = cell.copy()
alive = np.ones(N_WALK, dtype=bool)
crossings = np.zeros((2, N_WALK))
clock = np.zeros(N_WALK)
second_moment = 0.0
exits, exposure = np.zeros(2), np.zeros(2)
force = biased_force(q)[0]
for i in range(N_STEP):
    vel += DT / MASS * force
    q += 0.5 * DT * vel
    vel = damp * vel + kick * rng.standard_normal((2, N_WALK))
    q += 0.5 * DT * vel
    force, dv = biased_force(q)
    w = np.exp(BETA * dv)
    new_cell = np.rint(q / PERIOD)
    crossings += np.abs(new_cell - cell)
    cell = new_cell
    clock += w
    second_moment += w @ w
    still = alive & (new_cell[0] == home[0]) & (new_cell[1] == home[1])
    half = 2 * i // N_STEP
    exits[half] += alive.sum() - still.sum()
    exposure[half] += w[still].sum() * DT
    alive = still

md_time = N_WALK * N_STEP * DT
hyper_time = clock.sum() * DT
boost_md = hyper_time / md_time
boost_err = clock.std() / N_STEP / np.sqrt(N_WALK)
assert abs(boost_md - boost) < 5 * boost_err + 0.01 * boost

counts = crossings.sum(axis=1)
count_err = crossings.std(axis=1) * np.sqrt(N_WALK) / counts
k_md = counts / md_time
k_hyper = counts / hyper_time
for j in (0, 1):
    assert abs(k_md[j] / k_biased[j] - 1) < 4 * count_err[j] + 0.01
    assert abs(k_hyper[j] / k_true[j] - 1) < 4 * count_err[j] + 0.02
branch_true = k_true[1] / k_true[0]
branch_md = counts[1] / counts[0]
branch_err = np.hypot(*count_err)
assert abs(branch_md / branch_true - 1) < 4 * branch_err

noise_md = second_moment / (N_WALK * N_STEP) / boost_md ** 2
assert abs(noise_md / noise - 1) < 0.06

# first exits only: constant hazard in hypertime, close to the TST rate
hazard = exits / exposure
hazard_err = hazard / np.sqrt(exits)
assert abs(hazard[0] - hazard[1]) < 4 * np.hypot(*hazard_err)
first_ratio = exits.sum() / exposure.sum() / k_true.sum()
first_err = first_ratio / np.sqrt(exits.sum())
assert 0.7 < first_ratio < 1.1
diffusion_time = PERIOD[1, 0] ** 2 * MASS * GAMMA * BETA / np.pi ** 2
residence_biased = 1 / k_biased.sum()
assert residence_biased > 50 * diffusion_time

# ---------- cap set too high: bias alive on the dividing surfaces ----------
BAD_CAP = 0.70
k_bad, boost_bad, _ = quadrature(BAD_CAP, n=800)
bad_factor = k_bad / boost_bad / k_true
surface_mean = []
for j in (0, 1):
    other = PERIOD[1 - j, 0] / 2

    def edge_energy(s, j=j):
        if j == 0:
            return potential(PERIOD[0, 0] / 2, s)
        return potential(s, PERIOD[1, 0] / 2)

    def edge_weight(s):
        return np.exp(-BETA * (edge_energy(s) - BARRIER[j, 0]))

    def edge_biased(s):
        return edge_weight(s) * np.exp(-BETA * bias_of(edge_energy(s), BAD_CAP))

    top = quad(edge_biased, 0, other, limit=200)[0]
    surface_mean.append(top / quad(edge_weight, 0, other, limit=200)[0])
    worst = np.exp(-BETA * bias_of(BARRIER[j, 0], BAD_CAP))
    assert worst < bad_factor[j] < 1
assert np.allclose(bad_factor, surface_mean, rtol=2e-3)

# ---------- size of neglected effects ----------
omega = WAVE[0, 0] * np.sqrt(BARRIER[0, 0] / (2 * MASS))      # rad/ps
hw = const.hbar / const.e * omega * 1e12 * BETA
quantum_factor = np.sinh(hw / 2) / np.sin(hw / 2)
kramers = np.sqrt(1 + (GAMMA / (2 * omega)) ** 2) - GAMMA / (2 * omega)
barrier_factor = np.exp(BETA * 0.05)

print(f"adatom mass: {MASS_U:.1f} u; temperature: {TEMP:.0f} K; kT: {1/BETA:.5f} eV")
print(f"barriers x, y: {BARRIER[0,0]:.2f}, {BARRIER[1,0]:.2f} eV")
print(f"periods a, b: {PERIOD[0,0]:.2f}, {PERIOD[1,0]:.2f} nm")
print(f"bias cap: {CAP:.2f} eV; bias alpha: {ALPHA:.2f} eV")
print(f"largest bias (well bottom): {max_bias:.4f} eV")
print(f"largest bias on the cell edges: {edge_bias:.1f} eV")
print(f"lowest barrier left on biased surface: {residual_barrier:.4f} eV")
print(f"minima per cell on biased surface: {n_minima}")
print(f"unbiased TST rate, x exits (both): {k_true[0]*1e6:.5f} 1/us")
print(f"unbiased TST rate, y exits (both): {k_true[1]*1e6:.5f} 1/us")
print(f"unbiased mean residence time: {1e-6/k_true.sum():.3f} us")
print(f"biased TST rate, x exits (both): {k_biased[0]*1e3:.4f} 1/ns")
print(f"biased TST rate, y exits (both): {k_biased[1]*1e3:.4f} 1/ns")
print(f"biased mean residence time: {residence_biased:.1f} ps")
print(f"rate ratio biased/unbiased, x: {k_biased[0]/k_true[0]:.1f}")
print(f"rate ratio biased/unbiased, y: {k_biased[1]/k_true[1]:.1f}")
print(f"boost, biased average by quadrature: {boost:.1f}")
print(f"relative shift of boost, grid 400 to 800: {grid_shift:.1e}")
print(f"ceiling exp(beta*largest bias): {np.exp(BETA*max_bias):.0f}")
for t in (300.0, 500.0):
    print(f"boost at {t:.0f} K: {quadrature(CAP, t)[1]:.4g}")
print(f"friction: {GAMMA:.1f} 1/ps; time step: {DT*1e3:.0f} fs")
print(f"walkers: {N_WALK}; steps each: {N_STEP}")
print(f"total MD time: {md_time*1e-3:.1f} ns")
print(f"total hypertime: {hyper_time*1e-9:.3f} ms")
print(f"boost from trajectories: {boost_md:.1f} +- {boost_err:.1f}")
print(f"crossings counted x, y: {counts[0]:.0f}, {counts[1]:.0f}")
for j, name in enumerate("xy"):
    print(f"crossings per hypertime, {name}: {k_hyper[j]*1e6:.5f} "
          f"+- {k_hyper[j]*count_err[j]*1e6:.5f} 1/us")
print(f"branching y/x, unbiased TST: {branch_true:.4f}")
print(f"branching y/x, counted: {branch_md:.4f} +- {branch_md*branch_err:.4f}")
print(f"second moment of weight / boost^2, formula: {noise:.3f}")
print(f"second moment of weight / boost^2, trajectories: {noise_md:.3f}")
print(f"samples for 1 percent error of boost: {(noise-1)*1e4:.0f}")
print(f"first exits, first and second half: {exits[0]:.0f}, {exits[1]:.0f}")
print(f"first-exit rate in hypertime, first half: {hazard[0]*1e6:.4f} "
      f"+- {hazard_err[0]*1e6:.4f} 1/us")
print(f"first-exit rate in hypertime, second half: {hazard[1]*1e6:.4f} "
      f"+- {hazard_err[1]*1e6:.4f} 1/us")
print(f"first-exit rate / TST rate: {first_ratio:.3f} +- {first_err:.3f}")
print(f"relaxation time by flat-cell overdamped formula (motion here is underdamped): {diffusion_time:.2f} ps")
print(f"cap too high: {BAD_CAP:.2f} eV; apparent boost: {boost_bad:.0f}")
print(f"inferred/true rate with high cap, x: {bad_factor[0]:.4f}")
print(f"inferred/true rate with high cap, y: {bad_factor[1]:.4f}")
print(f"harmonic frequency along x: {omega/(2*np.pi):.3f} THz")
print(f"neglected: quantum factor on x rate: {quantum_factor:.5f}")
print(f"neglected: Kramers recrossing factor on x rate: {kramers:.3f}")
print(f"neglected: rate factor for 0.05 eV barrier error: {barrier_factor:.2f}")
print("finished without a failed check")
```

Running it gives:

```
adatom mass: 102.9 u; temperature: 400 K; kT: 0.03447 eV
barriers x, y: 0.60, 0.65 eV
periods a, b: 0.27, 0.38 nm
bias cap: 0.55 eV; bias alpha: 0.15 eV
largest bias (well bottom): 0.4321 eV
largest bias on the cell edges: 0.0 eV
lowest barrier left on biased surface: 0.1679 eV
minima per cell on biased surface: 1
unbiased TST rate, x exits (both): 0.10664 1/us
unbiased TST rate, y exits (both): 0.01851 1/us
unbiased mean residence time: 7.990 us
biased TST rate, x exits (both): 2.9368 1/ns
biased TST rate, y exits (both): 0.5098 1/ns
biased mean residence time: 290.1 ps
rate ratio biased/unbiased, x: 27538.4
rate ratio biased/unbiased, y: 27538.4
boost, biased average by quadrature: 27538.4
relative shift of boost, grid 400 to 800: 1.8e-09
ceiling exp(beta*largest bias): 278458
boost at 300 K: 1.586e+06
boost at 500 K: 2496
friction: 2.0 1/ps; time step: 10 fs
walkers: 1500; steps each: 30000
total MD time: 450.0 ns
total hypertime: 12.378 ms
boost from trajectories: 27505.6 +- 43.5
crossings counted x, y: 1381, 252
crossings per hypertime, x: 0.11157 +- 0.00329 1/us
crossings per hypertime, y: 0.02036 +- 0.00132 1/us
branching y/x, unbiased TST: 0.1736
branching y/x, counted: 0.1825 +- 0.0130
second moment of weight / boost^2, formula: 5.105
second moment of weight / boost^2, trajectories: 5.103
samples for 1 percent error of boost: 41054
first exits, first and second half: 602, 349
first-exit rate in hypertime, first half: 0.1241 +- 0.0051 1/us
first-exit rate in hypertime, second half: 0.1189 +- 0.0064 1/us
first-exit rate / TST rate: 0.976 +- 0.032
relaxation time by flat-cell overdamped formula (motion here is underdamped): 0.91 ps
cap too high: 0.70 eV; apparent boost: 1228851
inferred/true rate with high cap, x: 0.4350
inferred/true rate with high cap, y: 0.8066
harmonic frequency along x: 1.964 THz
neglected: quantum factor on x rate: 1.00464
neglected: Kramers recrossing factor on x rate: 0.922
neglected: rate factor for 0.05 eV barrier error: 4.27
finished without a failed check
```
